Island Edges and the High-q Structure Factor of a Deposited Layer

A deposited layer covers part of a flat substrate of area A with compact islands. Let χ(r) be 1 on an island and 0 on bare substrate. The structure factor is

S(q) = (1/A) |∫ χ(r) exp(−i q·r) d²r|², q ≠ 0,

where q is an in-plane wave vector of magnitude q. With this normalisation S has the unit of area. The coverage is θ, the mean of χ. The total island perimeter divided by A is P, an inverse length.

The islands have sharp edges made of straight or gently curved pieces, do not touch, and have no preferred orientation. The field is taken as periodic, so that its frame adds no edges.

**(a) Express S(q) through the probability that two points a vector r apart are both covered.**

Write the squared modulus as a double integral and set r₂ = r₁ + r:

S(q) = (1/A) ∫∫ χ(r₁) χ(r₂) exp[−i q·(r₁ − r₂)] d²r₁ d²r₂ = ∫ C(r) exp(i q·r) d²r,

C(r) = (1/A) ∫ χ(r₁) χ(r₁ + r) d²r₁.

Shifting the integration variable shows that C(−r) = C(r), so the sign in the exponent may be reversed:

S(q) = ∫ C(r) exp(−i q·r) d²r.

A constant part of C, such as the value θ² for uncorrelated distant points, contributes at q = 0 and not at the other wave vectors of the periodic field. At large q, S is governed by the places where C(r) is not smooth. One of them is r = 0.

**(b) Find C(r) to first order in r, averaged over orientation.**

At r = 0, C = θ because χ² = χ. For a short shift r, the loss θ − C(r) is the area, per unit substrate area, of covered points that the shift carries onto bare substrate. The shift must be shorter than the gaps between islands, so that no point lands on a neighbour.

Take a straight edge with outward normal n, and let φ be the angle between r and n. The shift carries out the points that lie within a depth r cos φ of the edge, if cos φ > 0, and none otherwise. The area lost per unit edge length is therefore r max(0, cos φ). Its mean over angle is

(r/2π) ∫ cos φ dφ (from −π/2 to π/2) = (r/2π)·2 = r/π.

Near a corner this count is wrong within a region whose size is proportional to r, so the error in area is of order r². Hence

C(r) = θ − P r/π + c r² + …,

where c depends on the corners. The linear term makes C a cone with a sharp tip at r = 0. Curvature of an edge does not change the linear term, because a curved edge looks straight over a distance much shorter than its radius.

The average may be taken over island orientations or over the direction of r, which corresponds to averaging S over the direction of q.

**(c) Deduce the non-oscillating tail of S(q).**

The transform of r is defined with a factor exp(−εr), where ε → 0 at the end. Start from

K(ε) = ∫ exp(−εr) J₀(qr) dr (from 0 to ∞).

Insert J₀(qr) = (1/2π) ∫ exp(−i q r cos φ) dφ and integrate over r first:

K = (1/2π) ∫ dφ/(ε + i q cos φ) = (1/2π) ∫ ε dφ/(ε² + q² cos²φ) = 1/√(ε² + q²).

The imaginary part vanished because cos φ changes sign under φ → φ + π. The last step uses ∫ dφ/(a² + b² cos²φ) = 2π/[a√(a² + b²)] over a full turn.

Each derivative with respect to ε brings down a factor −r. Since d²r = r dr dφ, the transform of r contains r² under the radial integral and needs two derivatives:

∫ r exp(−εr) exp(−i q·r) d²r = 2π K″(ε) = 2π (2ε² − q²)/(ε² + q²)^(5/2) → −2π/q³.

The constant and the r² term need one and three derivatives:

−2π K′ = 2π ε/(ε² + q²)^(3/2) → 0,

−2π K‴ = 2π ε(6ε² − 9q²)/(ε² + q²)^(7/2) → 0.

Corners therefore leave no power-law tail through c. The linear term gives (−P/π)(−2π/q³), so

S(q) → 2P/q³.

The amplitude of the tail measures perimeter per unit area, whatever the island shape. Sharp points of C(r) at finite r, set by distances between parts of the edges, add oscillating terms, which part (e) treats.

**(d) Recover the tail from the scattering amplitude of one polygon. What happens if its orientation is fixed and q keeps one direction?**

Let F(q) = ∫ exp(−i q·r) d²r over the polygon. Because div[q exp(−i q·r)] = −i q² exp(−i q·r), the divergence theorem turns F into an edge integral:

F = (i/q²) ∮ q·n exp(−i q·r) ds = (i/q²) Σⱼ (q·nⱼ) ℓⱼ sinc(q·tⱼ ℓⱼ/2) exp(−i q·mⱼ).

Edge j has length ℓⱼ, outward normal nⱼ, unit tangent tⱼ and midpoint mⱼ, and sinc x = sin x/x.

Let q point at a small angle δ from nⱼ. The edge then contributes |Fⱼ|² ≈ (ℓⱼ²/q²) sinc²(qℓⱼδ/2). Since ∫ sinc²u du = π over the whole line, its angular mean is

(1/2π)(ℓⱼ²/q²)·2π/(qℓⱼ) = ℓⱼ/q³.

The direction −nⱼ gives the same amount, so each edge supplies 2ℓⱼ/q³. Without interference, summing over edges and islands and dividing by A gives 2P/q³ again.

With fixed orientation, q along a normal stays at the peak of sinc, and |F|² falls as q⁻². In a generic direction sinc itself falls as 1/q, so F ∝ q⁻² and |F|² ∝ q⁻⁴. The average tail thus comes from streaks of intensity q⁻² whose angular width shrinks as 1/q.

For an equilateral triangle of side a, the edge formula was averaged over the windows qa = 1000 to 3000 and 10000 to 30000. The exponents between the windows are −2.000 along a normal and −3.998 at 17° from it.

**(e) When does interference within an island spoil the smooth tail?**

A square of side a has parallel opposite edges that peak in the same direction. Along their normal,

F = (i a/q)[exp(−i qa/2) − exp(i qa/2)] = (2a/q) sin(qa/2),

|F|² = (2a²/q²)(1 − cos qa).

Two edges without interference would give 2a²/q². The orientation average is therefore 2L/q³ times 1 − cos qa at leading order, where L is the perimeter of the island. The oscillation is as large as the tail itself.

The zeros are filled slowly. At an angle δ the phase difference is qa cos δ, which lowers the phase by about qaδ²/2. At a zero, where cos qa = 1, the relative intensity left over is

(qa/2π) ∫ sinc²(qaδ/2)[1 − cos(qaδ²/2)] dδ.

The bracket matters at δ of order (qa)^(−1/2), where sinc² oscillates fast and may be replaced by its mean 2/(qaδ)². With ∫ (1 − cos u²)/u² du = √(2π), the result is

(1/πqa) √(qa/2) √(2π) = 1/√(πqa).

At qa = 200π this is 0.0225. An average of |F|² over 4096 directions gives 0.022 of the smooth tail there, and 1.978 at qa = 201π, where the same correction is subtracted from 2.

A disc of radius R has parallel tangents. Its amplitude is 2πR J₁(qR)/q, and at large x, J₁²(x) ≈ (1 − sin 2x)/(πx). Hence

|F|² ≈ (4πR/q³)(1 − sin 2qR) = (2L/q³)(1 − sin 2qR).

A spread of sizes removes such oscillations once q times the spread is large. For squares with sides spread evenly between 0.8 and 1.2 length units, the sum at q = 600 inverse units is 1.005 times the smooth tail. For identical squares or discs, 2P/q³ describes an average over a window of q.

An equilateral triangle has no parallel edges. Along a normal, an edge still interferes with the opposite corner at distance H = √3a/2. Put the corner at x = 0, where the width is sx with s = 2/√3. Then

F = ∫ s x exp(−i qx) dx (from 0 to H) = s[exp(−i qH)(iH/q + 1/q²) − 1/q²].

Since sH = a, the edge term is i a exp(−i qH)/q and the corner term is −s/q². Their cross term in |F|² is −(2as/q³) sin qH. Near the normal, the edge amplitude varies as sinc(qaδ/2), whose integral over δ is 2π/(qa). Six directions then contribute

(6/2π)(2π/qa)(−2as/q³) sin qH = −(12s/q⁴) sin qH.

Divided by the tail 2L/q³ = 6a/q³, this gives

orientation average ≈ (2L/q³)[1 − (4/√3) sin(√3qa/2)/(qa)].

Two corners interfere with strength q⁻⁴ over an angular width of order (qa)^(−1/2), which is smaller still by that factor. Over qa = 60 to 120, the numerically averaged triangle deviates from the smooth tail by 2.0 % rms. Including the sine term leaves 0.2 % of the tail.

**(f) Give the range of validity, and relate the amplitude to island size during coarsening.**

The wave number must be well above 1/(island size). Where nearly parallel edges of neighbouring islands face each other across a narrow gap, it must also be well above 1/(gap width), because the contributions of the two edges cancel while the gap is unresolved. It must also be well below 1/(edge width). If an instrument blurs the edges with a Gaussian of rms width b along each axis, convolution multiplies the amplitude by exp(−q²b²/2) and S by exp(−q²b²). Between these limits, and with the oscillations of part (e) averaged out,

P = q³S/2.

If the measured quantity is height and all islands have height h, the spectrum is h²S.

For equilateral triangles the mean perimeter is 3⟨a⟩ and the mean area √3⟨a²⟩/4. The island density cancels in the ratio:

P/θ = 3⟨a⟩/(√3⟨a²⟩/4) = 4√3 ⟨a⟩/⟨a²⟩.

Suppose coarsening keeps the coverage, the island shape and the form of the size distribution fixed. Multiplying all lengths by λ then divides P, and with it the tail, by λ.

**(g) Recover the perimeter from an image of triangular MoS₂ islands.**

Consider monolayer MoS₂ grown by chemical vapour deposition on amorphous SiO₂, which offers no crystal direction for alignment. The model field is 20.48 µm wide with 10 nm pixels. It holds 130 equilateral triangles with sides drawn uniformly from 800 to 1200 nm and random orientations. Random positions are accepted if the circumscribed circles stay at least 100 nm apart. A pixel is 1 if its sampling point lies inside a triangle.

The sides add up to 391.53 µm, so the known answer is

P = 391.53 µm/(20.48 µm)² = 0.9335 µm⁻¹.

S was computed from the pixel map by fast Fourier transform. The band 0.02 to 0.05 nm⁻¹ corresponds to qa from about 20 to 50. Averages over all wave vectors in three of its six logarithmic bins are:

q = 0.0217 nm⁻¹: S = 187 nm², q³S/2 = 0.944 µm⁻¹
q = 0.0294 nm⁻¹: S = 73.8 nm², q³S/2 = 0.933 µm⁻¹
q = 0.0465 nm⁻¹: S = 18.7 nm², q³S/2 = 0.934 µm⁻¹

The product q³S was averaged wave vector by wave vector, so it differs slightly from the product of the listed means. The whole band gives

P = 9.36 × 10⁻⁴ nm⁻¹ = 0.936 µm⁻¹,

which is 0.3 % above the sum of sides. A straight-line fit of ln S against ln q through the six bins has slope −3.01.

Part (b) offers a second route. A linear fit of (θ − C)/r against r, for shifts below 95 nm, has intercept P/π and gives P = 0.933 µm⁻¹.

The coverage is 0.1373, so the tail gives P/θ = 6.82 µm⁻¹. The size formula, with ⟨a⟩ = 1003.9 nm and ⟨a²⟩ = 1.0232 × 10⁶ nm², gives 6.80 µm⁻¹.

**(h) Which effects would matter in a real measurement?**

The ideal tail is 233 nm² at the lower end of the band and 14.9 nm² at the upper end. With rough instrument values, the departures from the ideal tail are as follows. The map of part (g) already contains the effect of sampling, but not the others.

- A blur of 3 nm rms lowers S by 0.4 % at the lower end and 2.2 % at the upper end.
- Independent pixel noise of rms σ, in units of the contrast, adds σ² times the pixel area. For σ = 0.05 this is 0.25 nm², or 1.7 % of the tail at the upper end.
- Sampling folds intensity from higher wave numbers into the band. Summing 2P/q³ over the repeated zones gives 0.5 % at the upper end.
- An edge with sinusoidal waves of 4 nm amplitude and 200 nm period is 0.4 % longer than a straight one. The tail shows this excess only at q well above the wave number of the waves, 2π/(200 nm) = 0.031 nm⁻¹. That value lies inside the band, where the waves lower the tail at smaller q and raise it at larger q. For sides near 1000 nm the change is about −0.4 % at 0.025 nm⁻¹, +1.4 % at 0.033 nm⁻¹ and +0.6 % at the upper end, so just above the wave number of the waves it exceeds the extra length.
- A real image is not periodic, and a Fourier transform joins its opposite sides along two seams. In the map, points half a field apart along both axes differ in 24.4 % of cases. Taking this fraction of the seams as false edge gives 2 × 0.244/(20.48 µm), or 2.6 % of P. The fraction depends on where the frame cuts the islands, so a single image of this size shows roughly 2 to 3 %.

The choice of signal matters more. Let the oxide have a roughness of 0.2 nm rms with height correlation σₕ² exp(−r²/ξ²) and ξ = 20 nm. The transform of this Gaussian is πσₕ²ξ² exp(−q²ξ²/4), which is 48 nm⁴ and 39 nm⁴ at the two ends of the band. For an island height of 0.65 nm the tail h²S is 99 nm⁴ and 6.3 nm⁴. If roughness and islands are uncorrelated, their spectra add, and a height map would overstate P by 49 % at the lower end and by a factor of about 7 at the upper end. The example therefore presumes an image of material contrast, such as friction force or secondary electrons.

The sizes, height and roughness used here are rough values. Grown triangles can be many micrometres wide, and the 1 µm sides lie towards the small end. A field of fixed size holds fewer large islands, so its perimeter per unit area is a poorer estimate for the whole layer. Real layers also break the assumption of separate islands. A side shared by two merged triangles no longer separates covered from bare substrate, so the tail does not count it. Two equal triangles joined along a full side show a perimeter of 4a instead of 6a, a loss of one third. The tail then measures the outline of the covered region, not the sum of the original island perimeters.
